**Equal carrier density, different purity**

The program examines an n-type semiconductor in which donors of density \(N_D\) and acceptors of density \(N_A\) leave \(n=N_D-N_A\) free electrons, while ionized-impurity scattering follows \(N_D+N_A\). It asserts that randomly placed ions scatter in proportion to their number, and that close donor–acceptor pairs scatter less. It compares the closed scattering rates with angular quadrature, the mobility average with sampled equilibrium velocities, and the freeze-out equation with a Fermi–Dirac solution. Partial-wave cross-sections are tested in the weak-potential limit and then used to size the Born error. For two GaAs-like layers with \(n=2\times10^{14}\ \mathrm{cm^{-3}}\), the output gives 77 K mobilities of about \(1.7\times10^5\) and \(5.6\times10^4\ \mathrm{cm^2/Vs}\) without and with compensation. At 300 K the estimated difference is only about 5%. A Born analysis of the partial-wave mobility recovers both hidden impurity densities about 10% too low, while the impact-parameter cutoff changes the compensated ion-only mobility by about a third.

## Numerical verification

```python
"""Result under test: in a compensated n-type semiconductor the carrier density
is n = N_D - N_A, but ionized-impurity scattering follows N_D + N_A, so layers
with equal n can have very different purity and cold mobility.
Symbols: N_D, N_A donor and acceptor densities; kappa inverse Debye length;
tau momentum relaxation time; x = energy / thermal energy.
Internal units are Hartree atomic units; the input and output are in cm, eV, K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma, spherical_jn, spherical_yn

BOHR_M = const.physical_constants["Bohr radius"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
TIME_S = const.physical_constants["atomic unit of time"][0]
HARTREE_EV = HARTREE_J / const.e
BOHR_CM, BOHR_NM = BOHR_M * 1e2, BOHR_M * 1e9
PER_CM3 = BOHR_CM**3                         # cm^-3 to atomic units
MOBILITY = BOHR_CM**2 / (TIME_S * HARTREE_EV)  # atomic units to cm2/Vs

# Rough typical parameters of GaAs
mass, eps_static, eps_high = 0.067, 12.9, 10.9
phonon_eV, deformation_eV = 0.036, 8.0
elastic_Pa, piezo_K2 = 1.4e11, 0.0025
barrier_eV = 0.7
omega = phonon_eV / HARTREE_EV
deformation = deformation_eV / HARTREE_EV
elastic = elastic_Pa * BOHR_M**3 / HARTREE_J
polar = 1 / eps_high - 1 / eps_static


def thermal(kelvin):
    return const.k * kelvin / HARTREE_J


T_cold, T_room = thermal(77.0), thermal(300.0)
donors, acceptors = 1.1e15 * PER_CM3, 0.9e15 * PER_CM3
n = donors - acceptors
ions = donors + acceptors
rng = np.random.default_rng(12)


def screening_squared(density, T):
    return 4 * np.pi * density / (eps_static * T)


def ion_rate(E, ion_density, density, T):
    k = np.sqrt(2 * mass * E)
    b = 4 * k**2 / screening_squared(density, T)
    angular = np.log1p(b) - b / (1 + b)
    return 2 * np.pi * ion_density * mass * angular / (eps_static**2 * k**3)


def acoustic_rate(E, T):
    k = np.sqrt(2 * mass * E)
    return deformation**2 * T * mass * k / (np.pi * elastic)


def piezo_rate(E, T):
    k = np.sqrt(2 * mass * E)
    return 2 * piezo_K2 * T * mass / (eps_static * k)


def polar_rate(E, T):
    k = np.sqrt(2 * mass * E)
    quanta = 1 / np.expm1(omega / T)
    ratio = E / omega
    absorb = quanta * np.arcsinh(np.sqrt(ratio))
    emit = (quanta + 1) * np.arccosh(np.sqrt(np.maximum(ratio, 1)))
    return 2 * mass * omega * polar * (absorb + emit) / k


def lattice_rate(E, T):
    return acoustic_rate(E, T) + piezo_rate(E, T) + polar_rate(E, T)


def energy_grid(T):
    """Quadrature for x^(3/2) exp(-x), split at the phonon threshold."""
    edges = [0.0, omega / T, 18.0]
    xs, ws = [], []
    for low, high, order in zip(edges[:-1], edges[1:], (16, 14)):
        p, w = np.polynomial.legendre.leggauss(order)
        xs.append((high + low) / 2 + (high - low) * p / 2)
        ws.append((high - low) * w / 2)
    x, w = np.concatenate(xs), np.concatenate(ws)
    return x, w * x**1.5 * np.exp(-x) / gamma(2.5)


x_cold, w_cold = energy_grid(T_cold)
x_room, w_room = energy_grid(T_room)
E_cold, E_room = x_cold * T_cold, x_room * T_room


def mobility_from_rate(rate, weights):
    return np.sum(weights / rate) / mass * MOBILITY


# Neutrality: Fermi-Dirac root search against the non-degenerate quadratic
binding = mass / (2 * eps_static**2)
band_density = 2 * (mass * T_cold / (2 * np.pi))**1.5


def neutral_donors(eta, N_D):
    return N_D / (1 + 0.5 * np.exp(-eta - binding / T_cold))


def free_electrons(eta):
    value = quad(lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60,
                 epsabs=0, epsrel=1e-9, limit=200)[0]
    return band_density * 2 / np.sqrt(np.pi) * value


def ionized_solution(N_D, N_A):
    c = band_density / 2 * np.exp(-binding / T_cold)
    p = N_A + c
    return 2 * c * (N_D - N_A) / (p + np.sqrt(p**2 + 4 * c * (N_D - N_A)))


frozen = {}
for label, N_D, N_A in (("pure", n, 0.0), ("comp", donors, acceptors)):
    eta = brentq(lambda y: (free_electrons(y) + neutral_donors(y, N_D)
                            + N_A - N_D) / n, -20, 0)
    frozen[label] = free_electrons(eta)
    assert abs(frozen[label] / ionized_solution(N_D, N_A) - 1) < 5e-3
d_eta = 1e-3
response = (free_electrons(eta + d_eta) + neutral_donors(eta + d_eta, donors)
            - free_electrons(eta - d_eta)
            - neutral_donors(eta - d_eta, donors)) / (2 * d_eta)

# Random ions add by number; close opposite pairs partly cancel
samples = 10000
phase = 2 * np.pi * 3 * rng.random((samples, 200))
charge = np.r_[np.ones(110), -np.ones(90)]
power = np.mean((np.cos(phase) @ charge)**2 + (np.sin(phase) @ charge)**2)
assert abs(power / 200 - 1) < 0.05
first = phase[:, :100]
second = first + rng.uniform(-1, 1, first.shape)   # q times separation is 1
pair_power = np.mean((np.cos(first) - np.cos(second)).sum(axis=1)**2
                     + (np.sin(first) - np.sin(second)).sum(axis=1)**2) / 200
assert abs(pair_power / (1 - np.sin(1.0)) - 1) < 0.06

# Potential transform and golden-rule angular integrals
kappa = np.sqrt(screening_squared(n, T_cold))
for q_scaled in (0.5, 2.0, 5.0):
    radial = quad(lambda r: np.exp(-r), 0, 40, weight="sin", wvar=q_scaled)[0]
    transform = 4 * np.pi * radial / (eps_static * q_scaled * kappa**2)
    formula = 4 * np.pi / (eps_static * kappa**2 * (q_scaled**2 + 1))
    assert abs(transform / formula - 1) < 1e-6


def golden_rate(k_in, k_out, strength, relax):
    def integrand(c):
        q2 = (k_in - k_out)**2 + 2 * k_in * k_out * (1 - c)
        return strength(q2) * ((1 - c) if relax else 1.0)
    integral = quad(integrand, -1, 1, epsabs=0, epsrel=1e-8, limit=300)[0]
    return mass * k_out * integral / (2 * np.pi)


for x_test in (1.0, 3.0, 7.0):
    E = x_test * T_cold
    k = np.sqrt(2 * mass * E)
    numeric = golden_rate(k, k, lambda q2: ions * (
        4 * np.pi / (eps_static * (q2 + kappa**2)))**2, True)
    assert abs(numeric / ion_rate(E, ions, n, T_cold) - 1) < 1e-5
    numeric = golden_rate(k, k, lambda q2: deformation**2 * T_cold / elastic,
                          True)
    assert abs(numeric / acoustic_rate(E, T_cold) - 1) < 1e-6
    numeric = golden_rate(k, k, lambda q2: 4 * np.pi * piezo_K2 * T_cold
                          / (eps_static * q2), True)
    assert abs(numeric / piezo_rate(E, T_cold) - 1) < 1e-6
    quanta = 1 / np.expm1(omega / T_cold)
    numeric = golden_rate(k, np.sqrt(k**2 + 2 * mass * omega), lambda q2:
                          2 * np.pi * omega * polar * quanta / q2, False)
    if E > omega:
        numeric += golden_rate(k, np.sqrt(k**2 - 2 * mass * omega), lambda q2:
                               2 * np.pi * omega * polar * (quanta + 1) / q2,
                               False)
    assert abs(numeric / polar_rate(E, T_cold) - 1) < 1e-5

# Mobility average against equilibrium velocity fluctuations
rate_pure_ion = ion_rate(E_cold, n, n, T_cold)
rate_comp_ion = ion_rate(E_cold, ions, n, T_cold)
mu_pure_ion = mobility_from_rate(rate_pure_ion, w_cold)
mu_comp_ion = mobility_from_rate(rate_comp_ion, w_cold)
velocity2 = np.sum(rng.normal(0, np.sqrt(T_cold / mass), (1000000, 3))**2,
                   axis=1)
fluctuation = np.mean(velocity2 / ion_rate(mass * velocity2 / 2, ions, n,
                                           T_cold)) / (3 * T_cold) * MOBILITY
assert abs(fluctuation / mu_comp_ion - 1) < 0.03


def total_mobility(ion_density, room=False):
    E, w, T = (E_room, w_room, T_room) if room else (E_cold, w_cold, T_cold)
    return mobility_from_rate(ion_rate(E, ion_density, n, T)
                              + lattice_rate(E, T), w)


mu_lattice = mobility_from_rate(lattice_rate(E_cold, T_cold), w_cold)
mu_pure, mu_comp = total_mobility(n), total_mobility(ions)
room_pure, room_comp = total_mobility(n, True), total_mobility(ions, True)
assert mu_pure / mu_comp > 2
assert 0 < 1 - room_comp / room_pure < 0.10


# Partial waves in donor Bohr radii: attractive -1, repulsive +1
def partial_wave_cross_section(k_values, strength, inverse_length):
    l_max, step = 260, 0.02
    count = int(12 / inverse_length / step)
    l = np.arange(l_max + 1)
    k = k_values[:, None]
    safe_l = np.maximum(l, 1)
    start = (safe_l / (safe_l + 1.0))**(safe_l + 1)
    start *= ((1 - (safe_l + 1) / (12.0 * safe_l))
              / (1 - safe_l / (12.0 * (safe_l + 1))))
    centrifugal = l * (l + 1.0) / 12
    kinetic = step**2 * k**2 / 12

    def numerov_term(index):
        r = index * step
        potential = step**2 * strength * np.exp(-inverse_length * r) / (6 * r)
        return (centrifugal / index**2 + potential)[None, :] - kinetic

    inverse = np.full((len(k_values), l_max + 1), -step * strength / 6)
    with np.errstate(all="ignore"):
        for index in range(1, count + 1):
            advanced = 1 / (12 / (1 - numerov_term(index)) - 10 - inverse)
            if index <= l_max:
                advanced = np.where(index <= l, start, advanced)
            inverse = advanced
    ratio = inverse * (1 - numerov_term(count + 1)) / (1 - numerov_term(count))
    r1, r2 = count * step, (count + 1) * step
    order = l[None, :]
    top = (r1 * spherical_jn(order, k * r1)
           - ratio * r2 * spherical_jn(order, k * r2))
    bottom = (r1 * spherical_yn(order, k * r1)
              - ratio * r2 * spherical_yn(order, k * r2))
    delta = np.arctan(top / bottom)
    terms = (l[:-1] + 1) * np.sin(delta[:, :-1] - delta[:, 1:])**2
    return 4 * np.pi / k_values**2 * terms.sum(axis=1)


donor_radius = eps_static / mass
k_cold = np.sqrt(2 * mass * E_cold)
k_scaled, kappa_scaled = k_cold * donor_radius, kappa * donor_radius
weak = 0.02
weak_mean = (partial_wave_cross_section(k_scaled, weak, kappa_scaled)
             + partial_wave_cross_section(k_scaled, -weak, kappa_scaled)) / 2
b = 4 * k_scaled**2 / kappa_scaled**2
born_unit = 2 * np.pi / k_scaled**4 * (np.log1p(b) - b / (1 + b))
chosen = (x_cold > 0.5) & (x_cold < 8)
assert np.max(np.abs(weak_mean / (weak**2 * born_unit) - 1)[chosen]) < 0.02
sigma_donor = partial_wave_cross_section(k_scaled, -1.0, kappa_scaled)
sigma_acceptor = partial_wave_cross_section(k_scaled, 1.0, kappa_scaled)
speed_area = k_cold / mass * donor_radius**2
wave_pure_rate = speed_area * n * sigma_donor
wave_comp_rate = speed_area * (donors * sigma_donor
                               + acceptors * sigma_acceptor)
wave_pure = mobility_from_rate(wave_pure_rate, w_cold)
wave_comp = mobility_from_rate(wave_comp_rate, w_cold)
assert 5 < wave_pure / wave_comp < 20
wave_total = mobility_from_rate(wave_comp_rate + lattice_rate(E_cold, T_cold),
                                w_cold)
wave_pure_total = mobility_from_rate(
    wave_pure_rate + lattice_rate(E_cold, T_cold), w_cold)
inferred_ions = n * brentq(lambda s: total_mobility(s * n) / wave_total - 1,
                           1, 100)
assert inferred_ions > 3 * n


# Overlap estimate: impact parameter stops at half the ion spacing
def cutoff_rate(E, ion_density):
    k = np.sqrt(2 * mass * E)
    reach = 0.5 * ion_density**(-1 / 3) * 2 * E * eps_static
    return (2 * np.pi * ion_density * mass * np.log1p(reach**2)
            / (eps_static**2 * k**3))


E = 3 * T_cold
b0 = 1 / (2 * E * eps_static)
reach = 0.5 * ions**(-1 / 3) / b0
area = 2 * np.pi * b0**2 * quad(
    lambda s: s * (1 - np.cos(2 * np.arctan2(1, s))), 0, reach)[0]
assert abs(ions * np.sqrt(2 * E / mass) * area / cutoff_rate(E, ions) - 1) < 1e-6
cut_pure = mobility_from_rate(cutoff_rate(E_cold, n), w_cold)
cut_comp = mobility_from_rate(cutoff_rate(E_cold, ions), w_cold)

# Hall factor against the low-field conductivity tensor
tau = 1 / (rate_comp_ion + lattice_rate(E_cold, T_cold))
mean_tau = np.sum(w_cold * tau)
hall = np.sum(w_cold * tau**2) / mean_tau**2
cyclotron = 1e-3 / mean_tau
s_xx = np.sum(w_cold * tau / (1 + (cyclotron * tau)**2))
s_xy = np.sum(w_cold * cyclotron * tau**2 / (1 + (cyclotron * tau)**2))
assert abs(s_xy / cyclotron / (s_xx**2 + s_xy**2) / hall - 1) < 1e-3

# Surface depletion width against integration of its electric field
barrier = barrier_eV / HARTREE_EV
depletion = np.sqrt(eps_static * barrier / (2 * np.pi * n))
drop = quad(lambda z: 4 * np.pi * n / eps_static * (depletion - z),
            0, depletion)[0]
assert abs(drop / barrier - 1) < 1e-8

print(f"Effective mass: {mass:.3f} electron masses")
print(f"Static, high-frequency permittivity: {eps_static:.1f}, {eps_high:.1f}")
print(f"Optical phonon energy: {phonon_eV*1e3:.1f} meV")
print(f"Deformation potential: {deformation_eV:.1f} eV")
print(f"Elastic constant: {elastic_Pa/1e9:.0f} GPa")
print(f"Piezoelectric coupling K^2: {piezo_K2:.4f}")
print(f"Net density in both layers: {n/PER_CM3:.3e} cm^-3")
print(f"Compensated N_D: {donors/PER_CM3:.3e} cm^-3")
print(f"Compensated N_A: {acceptors/PER_CM3:.3e} cm^-3")
print(f"Compensated N_D+N_A: {ions/PER_CM3:.3e} cm^-3")
print(f"Compensation ratio N_A/N_D: {acceptors/donors:.4f}")
print(f"Random-ion power / ion number: {power/200:.4f}")
print(f"Pair power / ion number at q d=1: {pair_power:.4f}")
print(f"Thermal energy, 77 K: {T_cold*HARTREE_EV*1e3:.3f} meV")
print(f"Debye length, 77 K: {BOHR_NM/kappa:.1f} nm")
print(f"Ion spacing, compensated: {ions**(-1/3)*BOHR_NM:.1f} nm")
print(f"Ion-only mobility, pure, 77 K: {mu_pure_ion:.4e} cm2/Vs")
print(f"Ion-only mobility, comp., 77 K: {mu_comp_ion:.4e} cm2/Vs")
print(f"Ion-only mobility ratio: {mu_pure_ion/mu_comp_ion:.3f}")
print(f"Velocity-fluctuation mobility, comp.: {fluctuation:.4e} cm2/Vs")
print(f"Lattice mobility, 77 K: {mu_lattice:.4e} cm2/Vs")
print(f"Total mobility, pure, 77 K: {mu_pure:.4e} cm2/Vs")
print(f"Total mobility, comp., 77 K: {mu_comp:.4e} cm2/Vs")
print(f"Total mobility ratio, 77 K: {mu_pure/mu_comp:.3f}")
print(f"Total mobility, pure, 300 K: {room_pure:.1f} cm2/Vs")
print(f"Total mobility, comp., 300 K: {room_comp:.1f} cm2/Vs")
print(f"Mobility loss at 300 K: {100*(1-room_comp/room_pure):.2f} %")
for N_A_cm in (0.0, 1e14, 3e14, 9e14):
    value = total_mobility(n + 2 * N_A_cm * PER_CM3)
    print(f"Fixed n, N_A={N_A_cm:.1e} cm^-3: mu(77 K)={value:.4e} cm2/Vs")
print(f"Donor binding energy: {binding*HARTREE_EV*1e3:.3f} meV")
print(f"Free density, pure, 77 K: {frozen['pure']/PER_CM3:.3e} cm^-3")
print(f"Free density, comp., 77 K: {frozen['comp']/PER_CM3:.3e} cm^-3")
print(f"Screening density / free density: {response/frozen['comp']:.4f}")
print(f"Degeneracy measure n/N_c, 77 K: {n/band_density:.5f}")
print(f"Partial-wave ion mobility, pure: {wave_pure:.4e} cm2/Vs")
print(f"Partial-wave ion mobility, comp.: {wave_comp:.4e} cm2/Vs")
print(f"Partial-wave ion mobility ratio: {wave_pure/wave_comp:.3f}")
print(f"Partial-wave total, pure, 77 K: {wave_pure_total:.4e} cm2/Vs")
print(f"Partial-wave total, comp., 77 K: {wave_total:.4e} cm2/Vs")
print(f"Born-inferred N_D+N_A: {inferred_ions/PER_CM3:.3e} cm^-3")
print(f"Born-inferred N_D: {(inferred_ions+n)/2/PER_CM3:.3e} cm^-3")
print(f"Born-inferred N_A: {(inferred_ions-n)/2/PER_CM3:.3e} cm^-3")
print(f"Cutoff-model ion mobility, pure: {cut_pure:.4e} cm2/Vs")
print(f"Cutoff-model ion mobility, comp.: {cut_comp:.4e} cm2/Vs")
print(f"Cutoff-model ion mobility ratio: {cut_pure/cut_comp:.3f}")
print(f"Hall factor, comp., 77 K: {hall:.4f}")
print(f"Electron/ion number, comp.: {n/ions:.3f}")
print(f"Surface barrier: {barrier_eV:.2f} eV")
print(f"Surface depletion width: {depletion*BOHR_NM:.0f} nm")
print("success")
```

Printed output:

```
Effective mass: 0.067 electron masses
Static, high-frequency permittivity: 12.9, 10.9
Optical phonon energy: 36.0 meV
Deformation potential: 8.0 eV
Elastic constant: 140 GPa
Piezoelectric coupling K^2: 0.0025
Net density in both layers: 2.000e+14 cm^-3
Compensated N_D: 1.100e+15 cm^-3
Compensated N_A: 9.000e+14 cm^-3
Compensated N_D+N_A: 2.000e+15 cm^-3
Compensation ratio N_A/N_D: 0.8182
Random-ion power / ion number: 0.9954
Pair power / ion number at q d=1: 0.1567
Thermal energy, 77 K: 6.635 meV
Debye length, 77 K: 153.8 nm
Ion spacing, compensated: 79.4 nm
Ion-only mobility, pure, 77 K: 9.8860e+05 cm2/Vs
Ion-only mobility, comp., 77 K: 9.8860e+04 cm2/Vs
Ion-only mobility ratio: 10.000
Velocity-fluctuation mobility, comp.: 9.9311e+04 cm2/Vs
Lattice mobility, 77 K: 2.4926e+05 cm2/Vs
Total mobility, pure, 77 K: 1.7198e+05 cm2/Vs
Total mobility, comp., 77 K: 5.6165e+04 cm2/Vs
Total mobility ratio, 77 K: 3.062
Total mobility, pure, 300 K: 5010.9 cm2/Vs
Total mobility, comp., 300 K: 4762.3 cm2/Vs
Mobility loss at 300 K: 4.96 %
Fixed n, N_A=0.0e+00 cm^-3: mu(77 K)=1.7198e+05 cm2/Vs
Fixed n, N_A=1.0e+14 cm^-3: mu(77 K)=1.3674e+05 cm2/Vs
Fixed n, N_A=3.0e+14 cm^-3: mu(77 K)=9.9269e+04 cm2/Vs
Fixed n, N_A=9.0e+14 cm^-3: mu(77 K)=5.6165e+04 cm2/Vs
Donor binding energy: 5.478 meV
Free density, pure, 77 K: 1.969e+14 cm^-3
Free density, comp., 77 K: 1.839e+14 cm^-3
Screening density / free density: 1.0851
Degeneracy measure n/N_c, 77 K: 0.00353
Partial-wave ion mobility, pure: 1.0382e+06 cm2/Vs
Partial-wave ion mobility, comp.: 1.0664e+05 cm2/Vs
Partial-wave ion mobility ratio: 9.735
Partial-wave total, pure, 77 K: 1.7630e+05 cm2/Vs
Partial-wave total, comp., 77 K: 6.0232e+04 cm2/Vs
Born-inferred N_D+N_A: 1.809e+15 cm^-3
Born-inferred N_D: 1.005e+15 cm^-3
Born-inferred N_A: 8.047e+14 cm^-3
Cutoff-model ion mobility, pure: 1.0249e+06 cm2/Vs
Cutoff-model ion mobility, comp.: 1.3294e+05 cm2/Vs
Cutoff-model ion mobility ratio: 7.709
Hall factor, comp., 77 K: 1.3464
Electron/ion number, comp.: 0.100
Surface barrier: 0.70 eV
Surface depletion width: 2234 nm
success
```
